# Recursive Green functions for transmission through a nanoscale GaN contact

## Definitions and conventions

The setting treated here is the choice of solver for coherent transmission: a recursive Green function or one direct sparse solution. Both need a grid step and a device length, and sometimes a small absorber is added. The leading errors caused by the step and the flux removed by the absorber are derived below.

Electrons pass from a metal ($x<0$) into n-type GaN ($x>0$). The contact has hard walls at $y=0$ and $y=W$, is uniform along $z$, and carries no magnetic field. Energies are in eV from the Fermi level $E_F=0$, lengths in nm. A single parabolic band of mass $m$ is used, with

$$c=\frac{\hbar^2}{2m},\qquad t=\frac{c}{a^2},$$

where $a$ is the grid step. $U$ is the potential energy of an electron and $\mu$ is the height of $E_F$ above the GaN band edge. $T$ and $R$ are transmission and reflection summed over all incident metal modes, so they can exceed one. Transport is coherent and at zero bias.

## The contact

**Fermi level.** Transverse confinement gives subbands $\epsilon_n=c(n\pi/W)^2$, free in $x$ and $z$. With spin, one subband holds per area

$$2\int\frac{d^2k}{(2\pi)^2}f=\frac1\pi\int_0^\infty k\,f\,dk=\frac{1}{2\pi c}\int_0^\infty\frac{du}{1+e^{(\epsilon_n+u-\mu)/k_BT}},$$

with $u=ck^2$. The last integral is elementary. Neutrality of the slab with donor density $N_D$ then fixes $\mu$:

$$N_DW=\sum_n\frac{k_BT}{2\pi c}\ln\!\left[1+e^{(\mu-\epsilon_n)/k_BT}\right].$$

**Barrier.** Since $U=-e\phi$ and the empty layer has charge density $+eN_D$, Poisson's equation reads $\nabla^2U=K$ with $K=e^2N_D/\varepsilon$. Let the mean barrier be $\Phi$ above $E_F$. The neutral band edge is taken as flat in $y$ and lies at $-\mu$, so the bending is $\Phi+\mu$. This is an approximation: the hard walls keep electrons away from the sides, so the slab is neutral only on average over its width, and a self-consistent band edge would vary with $y$. A parabola with zero value and slope at $x_d$ gives

$$U=-\mu+(\Phi+\mu)\left(1-\frac{x}{x_d}\right)^2+\delta\cos\frac{2\pi y}{W}\,e^{-2\pi x/W},\qquad x_d=\sqrt{\frac{2(\Phi+\mu)}{K}},$$

with the parabola set to zero beyond $x_d$. The last term describes a patchy interface. Its two second derivatives cancel, so it adds no charge, and its $y$ derivative vanishes at both walls. For $\delta>0$ the barrier is low at the centre. Screening of this term by electrons beyond $x_d$ is neglected.

**Metal.** At an abrupt interface $\psi$ and $\psi'/m$ are continuous. At normal incidence the metal therefore enters through its velocity $\hbar k/m$ alone. A free-electron band of depth $D$ has $v^2=2D/m_0$; a band with the GaN mass has the same velocity at $E_F$ if its depth is $D\,m/m_0$. This choice gives one mass everywhere. It is approximate for oblique incidence.

## The lattice and its leads

Replacing second derivatives by differences divides the device into slices $i=1,\dots,N$ at $x_i=(i-\tfrac12)a$, each with $M=W/a-1$ sites. The interface lies midway between the last metal slice and slice 1. The vector $\psi_i$ obeys

$$(E-H_i)\psi_i+t\psi_{i-1}+t\psi_{i+1}=0,$$

where $H_i$ has $4t+U$ on its diagonal and $-t$ between neighbours.

In a lead with constant band bottom $E_b$ the transverse modes are $\chi_n(j)\propto\sin[\pi nj/(M+1)]$, and

$$E=E_b+\epsilon_n+2t(1-\cos k_na),\qquad \epsilon_n=2t\left(1-\cos\frac{\pi n}{M+1}\right).$$

From here on $\epsilon_n$ means this lattice value, which tends to the continuum one as $a\to0$. Write $\lambda_n=e^{ik_na}$. An open mode has $|\lambda_n|=1$ with positive $\sin k_na$; for a closed mode the root with $|\lambda_n|<1$ is taken.

Let mode $n$ arrive from the metal. The component of $\psi_i$ in mode $m$ is $\delta_{mn}\lambda_n^i+\rho_m\lambda_m^{-i}$ for $i\le1$; it holds at $i=1$ because the lead equation at slice 0 determines $\psi_1$. Hence

$$\psi_{1,m}=\delta_{mn}\lambda_n+\rho_m/\lambda_m\;\Rightarrow\;\rho_m=\lambda_m(\psi_{1,m}-\delta_{mn}\lambda_n),$$

$$\psi_{0,m}=\delta_{mn}+\rho_m=\lambda_m\psi_{1,m}+\delta_{mn}(1-\lambda_n^2).$$

Inserting $\psi_0$ in the equation of slice 1 and moving the known part to the right leaves

$$(E-H_1-\Sigma_L)\psi_1+t\psi_2=-t(1-\lambda_n^2)\chi_n=i\Gamma_n\lambda_n\chi_n.$$

Here $\Sigma_L$ has the mode values $-t\lambda_m$. The last equality follows from $-t(1-\lambda^2)=t\lambda(\lambda-\lambda^{-1})=2it\lambda\sin ka$, with

$$\Gamma_n=2t\sin k_na=\hbar v_n/a$$

for open modes and $\Gamma_n=0$ for closed ones. On the GaN side there is only an outgoing wave, $\psi_{N+1,m}=\lambda_m\psi_{N,m}$, so $\Sigma_R$ has the same form with GaN values of $\lambda$.

## From the Green function to amplitudes

Define $G=(E-H-\Sigma_L-\Sigma_R)^{-1}$. The wave function is $\psi_i=G_{i1}\,i\Gamma_n\lambda_n\chi_n$. Flux in mode $m$ is $\Gamma_m$ times the squared amplitude, so each amplitude is multiplied by $\sqrt{\Gamma_m/\Gamma_n}$:

$$|t_{mn}|=\left|\sqrt{\Gamma_m}\,(G_{N1})_{mn}\sqrt{\Gamma_n}\right|,\qquad r_{mn}=\lambda_m\lambda_n\left[i\sqrt{\Gamma_m}\,(G_{11})_{mn}\sqrt{\Gamma_n}-\delta_{mn}\right].$$

Then $T=\sum|t_{mn}|^2$ and $R=\sum|r_{mn}|^2$ over open modes. Two blocks of $G$ suffice.

## The recursion

Let $A_i=E-H_i$, with $\Sigma_L$ subtracted in slice 1 and $\Sigma_R$ in slice $N$. Suppose slices $1,\dots,i-1$ have been joined. For this shorter chain, call the last diagonal block $g_{i-1}$, the block from slice 1 to the last slice $F_{i-1}$, and the first diagonal block $B_{i-1}$. Slice $i$ is now attached.

First place a unit source in slice $i$. The old chain feels only the coupling $t$ at its end, so $G_{i-1,i}=-t\,g_{i-1}g_i$. The equation of slice $i$, $A_ig_i+tG_{i-1,i}=1$, becomes

$$g_i=(A_i-t^2g_{i-1})^{-1}.$$

Next place the source in slice 1. The old chain responds to the source and to the new slice: $G_{i-1,1}=F_{i-1}-t\,g_{i-1}F_i$. The equation of slice $i$, $A_iF_i+tG_{i-1,1}=0$, gives $(A_i-t^2g_{i-1})F_i=-tF_{i-1}$, so

$$F_i=-t\,g_iF_{i-1}.$$

The first block changes by the same back-action, $B_i=B_{i-1}-t\,G_{1,i-1}F_i$, where $G_{1,i-1}$ belongs to the old chain. Without a magnetic field $H$ and both self-energies are symmetric matrices, so $G_{1,i-1}=F_{i-1}^{\mathsf T}$ and

$$B_i=B_{i-1}+t^2F_{i-1}^{\mathsf T}g_iF_{i-1}.$$

The start is $g_1=F_1=B_1=A_1^{-1}$, and the end is $G_{N1}=F_N$, $G_{11}=B_N$. With a magnetic field $G_{1,i-1}$ must be carried as a separate matrix.

Each step takes one inversion and a few products of $M\times M$ matrices. The work grows as $NM^3$, and the stored Green-function blocks do not grow with $N$. Each inverse must exist: a bound state of a partial chain at energy $E$, decoupled from the open metal modes, would make one singular. A slightly shifted energy avoids that case.

## What flux conservation establishes

Add an absorber, $U\to U-i\eta$. Multiply the equation of slice $i$ by $\psi_i^\dagger$ and take the imaginary part. The Hermitian part of $H_i$ drops out. With the bond current $J_i=2t\,\mathrm{Im}(\psi_i^\dagger\psi_{i+1})$, in units where $\hbar=1$,

$$J_i-J_{i-1}=-2\eta\,|\psi_i|^2.$$

At the metal end $J_0=\Gamma_n-\sum_m\Gamma_m|\rho_m|^2$: the interference of incident and reflected waves in one open mode is a sum of complex conjugates and has no imaginary part, and a single decaying wave carries no current. At the GaN end $J_N$ is the transmitted flux. Summing over slices, dividing by $\Gamma_n$ and summing over the $N_{\rm in}$ open metal modes gives

$$N_{\rm in}-R-T=\sum_n\frac{2\eta}{\Gamma_n}\sum_{i=1}^N|\psi_i^{(n)}|^2.$$

For $\eta=0$ this is $R+T=N_{\rm in}$. The derivation holds for every real $U$ and every $a$. A wrong barrier or a coarse grid passes it as well as a good one. Conversely, an absorber left on for numerical comfort produces a deficit of known size, which should be compared with $T$, not with $N_{\rm in}$.

The direct solution assembles all slice equations into one sparse system with the source $i\Gamma_n\lambda_n\chi_n$, then reads $T$, $R$ and $J_i$ from the wave function. Agreement tests the recursion and the amplitude formulas. It does not test the lattice or the self-energies, which both routes share.

## From transmission to contact resistivity

With one mass everywhere, motion along $z$ only removes energy $ck_z^2$ from the motion in the plane. The Landauer conductance per length in $z$ is

$$\frac{\mathcal G}{L_z}=\frac{2e^2}{h}\int dE\,(-f')\int\frac{dk_z}{2\pi}\,T(E-ck_z^2)=\frac{2e^2}{h}\int d\varepsilon\,T(\varepsilon)\,w(\varepsilon),$$

$$w(\varepsilon)=\int\frac{dk_z}{2\pi}\,[-f'(\varepsilon+ck_z^2)],\qquad \rho_c=\frac{W}{\mathcal G/L_z},$$

where $\varepsilon=E-ck_z^2$. $T(\varepsilon)$ can have square-root edges where modes open. The energy integral should be split at the mode thresholds of both leads and at $E_F$, near which $w$ varies fast.

## A worked contact

The parameters are rough values for a titanium-type contact on heavily doped n-GaN: $W=7$ nm, $N_D=10^{20}$ cm$^{-3}$, $\Phi=0.60$ eV, $\delta=0.20$ eV, $m=0.20\,m_0$, relative permittivity 9.5, metal depth 5.5 eV, 300 K. The model metal depth is $0.20\times5.5=1.10$ eV.

With $a=0.25$ nm, $t=3.048$ eV and $c=ta^2=0.1905$ eV nm². The continuum subbands lie at 0.038, 0.153, 0.345 and 0.614 eV. Neutrality gives $\mu=0.458$ eV, so three GaN modes are open at $E_F$; the metal has five. The bending is 1.058 eV and $x_d=3.33$ nm. A device of 10 nm has 40 slices of 27 sites.

At $E_F$, $T=0.1979$ and $R=4.8021$, which add to 5. The two solvers were compared at $-0.35$, $-0.2$, 0, 0.2 and 0.5 eV, for this barrier and for the same barrier with random site energies within $\pm0.3$ eV. The largest difference was $1.6\times10^{-15}$ in $T$ and $4.3\times10^{-14}$ in $R$; bond currents differed from $T$ by at most $1.6\times10^{-15}$. With $\eta=0.005$ eV at $E_F$ the lost flux was 0.0678 from both sides of the balance. That is a third of $T$, although it is only 1.4 % of the incident flux. About half of it is taken from $T$, which falls by 0.034 or 17 %; the rest comes out of the reflected wave, so the deficit is not itself the error in $T$.

**Effect of the patch.** In mode $n$ the mean of the modulation is

$$\frac2W\int_0^W\sin^2\frac{n\pi y}{W}\cos\frac{2\pi y}{W}\,dy=-\frac12\,\delta_{n1},$$

because $\sin^2=(1-\cos(2n\pi y/W))/2$ overlaps with the cosine only for $n=1$. The first mode therefore sees a barrier lowered by $\delta/2=0.10$ eV at the interface. Its transmission rises from 0.101 for a uniform barrier to 0.145. The other two change little, from 0.0435 to 0.0449 and from 0.0074 to 0.0080.

The modulation also couples modes whose numbers differ by two. If this coupling is removed and the mean shift kept, $T=0.1903$. Mixing thus adds 4 % to $T$ here, and most of the rise from the uniform value 0.152 comes from the mean shift. Separate one-dimensional calculations would be a fair approximation for this contact; a stronger or sharper patch needs its own comparison.

**Resistivity.** If every open GaN mode transmitted perfectly, at low temperature each would contribute $\pi^{-1}\sqrt{(\mu-\epsilon_n)/c}$ to the integral, the density of occupied $k_z$ values. The sum is

$$\frac{1.48+1.26+0.77}{\pi}=1.12\ \text{nm}^{-1}.$$

With $2e^2/h=7.75\times10^{-5}$ S,

$$\rho_{\min}\approx\frac{7}{7.75\times10^{-5}\times1.12}=8.1\times10^{4}\ \Omega\,\text{nm}^2=8.1\times10^{-10}\ \Omega\,\text{cm}^2,$$

in agreement with the full integral at 300 K. The barrier raises this to $\rho_c=1.9\times10^{-8}$ Ω cm² ($1.9\times10^{-12}$ Ω m²), so the weighted mean transmission per mode is $0.081/1.92=0.042$. With the mean barrier held fixed, a uniform interface gives $2.5\times10^{-8}$ and one with its low barrier at the edges gives $3.0\times10^{-8}$ Ω cm². The last ordering fits the mean shift, which now raises the barrier of the first mode.

## Choosing the grid step

On the lattice a wave with continuum number $k$ satisfies $\sin(k_{\rm lat}a/2)=ka/2$. In the barrier $\sinh(\kappa_{\rm lat}a/2)=\kappa a/2$, so

$$\kappa_{\rm lat}\approx\kappa\left(1-\frac{\kappa^2a^2}{24}\right).$$

To leading order in the WKB approximation, $T_n\propto e^{-2\int\kappa\,dx}$ then gains a relative error $+\frac{a^2}{12}\int\kappa^3dx$: the lattice barrier is too transparent.

The interface gives a second error. Matching a metal wave to a decaying one gives the factor $4k\kappa/(k^2+\kappa^2)$. On the lattice the quantities matched midway between slices are the average and the difference of neighbouring values. Their ratio replaces $k$ by $(2/a)\tan(k_{\rm lat}a/2)\approx k(1+k^2a^2/8)$, and $\kappa$ by $(2/a)\tanh(\kappa_{\rm lat}a/2)\approx\kappa(1-\kappa^2a^2/8)$. Thus $\ln(k/\kappa)$ grows by $(k^2+\kappa^2)a^2/8$. The logarithm of the factor has slope $(\kappa^2-k^2)/(k^2+\kappa^2)$ in $\ln(k/\kappa)$, so it changes by $(\kappa^2-k^2)a^2/8$.

For the first mode $k^2=5.6$ and $\kappa^2=3.4$ nm$^{-2}$ at the interface, and this error is negative, against the positive barrier term. For the third mode $k^2=4.0$ and $\kappa^2=5.0$ nm$^{-2}$, and both are positive. The lattice also lowers $\epsilon_n$, which helps the third mode most. At $a=0.25$ nm the barrier, interface and subband terms add to $-0.3$, $+2.0$ and $+8.7$ % for the three modes, the subband shift giving 3.8 % of the last. The true second-order errors are $-1.1$, $+1.3$ and $+8.6$ %. The three terms thus give the order of the modes and the size for the third, but they miss a further second-order part of about $-0.8$ % in the first two.

For the uniform barrier, compared with direct integration of the continuum Schrödinger equation, the relative errors at $a=0.25$ nm are $-1.4$, $+1.0$ and $+8.5$ %, while the total is off by only $-0.3$ %. Halving the step from 0.125 to 0.0625 nm reduces the root-mean-square mode error by a factor 3.99, as second order requires. The small error of the total is a cancellation, so convergence should be judged mode by mode. Where the error is of second order, $[4T(a/2)-T(a)]/3$ removes its leading part.

The patchy contact shows why flux is no guide to the step. At $a=0.5$ nm the flux defect is $9\times10^{-16}$, yet $T$ is 7 % below its value at 0.125 nm, and the third mode is 25 % too high. At 0.25 nm $T$ is within 1 % of the result at 0.125 nm and 1.1 % below the converged value 0.200, and $\rho_c$ is about 0.5 % high. That step is adequate here for $\rho_c$, but not for the third mode alone.

## How far the number describes a real contact

A resistivity of roughly $10^{-7}$ Ω cm² is already low for a real contact on n-GaN, so the model value is optimistic. The doping is near the high end of practice, and a 7 nm contact is far narrower than usual device contacts. Annealed contacts also have reacted, uneven interfaces, and their barrier is not known independently. The following factors multiply $\rho_c$ when one assumption is changed and $\Phi$ is held fixed:

- Discrete donors give the largest local change. A depleted cell of footprint $(W/2)^2$ holds about 4.1 donors. For random placement the relative deviation is $1/\sqrt{4.1}=0.49$. Raising or lowering the barrier charge by this fraction, with $\mu$ fixed, gives 0.54 or 3.6. These factors describe one cell. In a contact that is long in $z$ many cells conduct in parallel, so its $\rho_c$ varies less from contact to contact.
- Electrons spilling into the depletion layer, in a Thomas–Fermi estimate, thicken the barrier: 1.7 with the bulk zero-temperature density law, 1.6 with the subband density of the slab at 300 K.
- The image force lowers it: 0.64 with the static permittivity, 0.46 with an optical value of 5.3. The step of 0.25 nm is coarse for this steep potential: on a converged grid the factors fall to about 0.58 and 0.42. They also depend on where the divergent image term is cut off, here at the metal band bottom; a cut-off at $E_F$ gives about 0.62 and 0.47.
- A mass 10 % larger gives 1.18. Operation at 500 K gives 0.93, a weak change.

Nonparabolicity raises $T$ by about 14 % in a WKB estimate with a gap of 3.4 eV and $\mu$ held fixed. At fixed doping it also lowers $\mu$, to about 0.41 eV, which thickens the barrier at $E_F$ and leaves a net gain of only 2 to 5 %. For the uniform barrier at $E_F$, a metal with the free mass gives $T$ 1 % lower than the model metal. For a rough mobility of 100 cm²/Vs the mean free path is 9.5 nm, about the device length, so transport there is not strictly ballistic; but 10 nm of such GaN adds only $6\times10^{-10}$ Ω cm², 3 % of $\rho_c$.

The peak mean field, about 6 MV/cm, exceeds the rough breakdown field of GaN, about 3 MV/cm. At zero bias this does not imply avalanche: the whole bending, even with the 0.20 eV modulation, is below the gap, so an electron crossing it cannot gain the energy to create a pair. A large reverse bias would remove that protection.

The donor factors span about 1 to $7\times10^{-8}$ Ω cm² locally, and electron spill and the image force each change $\rho_c$ far more than halving the grid step does. A prediction for a particular contact therefore needs a self-consistent potential, and for a very small contact also its donor arrangement, before it needs a finer grid. The solver choice does not affect this uncertainty. The recursion suits long devices with narrow slices; the direct solution suits cases where the wave function itself is wanted, and a few energies solved both ways guard against errors in either. The main values are in the numerical output below.

## Numbers as computed

```
Contact width: 7.0 nm
Donor density: 1.0e+20 cm^-3
Mean barrier: 0.60 eV
Barrier modulation: 0.20 eV
GaN mass / free mass: 0.20
Static permittivity: 9.5
Free-electron metal depth: 5.5 eV
Model metal depth: 1.10 eV
Fermi level above GaN band edge: 0.4582 eV
Depletion width: 3.333 nm
Grid step: 0.25 nm
Hopping t: 3.048 eV
Slices, sites per slice: 40 27
Open modes at E_F, metal and GaN: 5 3
T by GaN mode, modulated: [0.1451 0.0449 0.008 ]
T by GaN mode, uniform: [0.1011 0.0435 0.0074]
T at E_F: 0.19793
R at E_F: 4.80207
T at E_F without mode mixing: 0.19034
Largest |T recursive - T sparse|: 1.6e-15
Largest |R recursive - R sparse|: 4.3e-14
Largest |R + T - N|: 4.3e-14
Largest bond-current error: 1.6e-15
Absorber strength: 0.005 eV
Flux lost, from R and T: 0.067800
Flux lost, from wave norm: 0.067800
T at E_F, step 0.5 nm: 0.18508
T by GaN mode, step 0.5 nm: [0.1313 0.0443 0.0095]
Flux defect, step 0.5 nm: 8.9e-16
T at E_F, step 0.125 nm: 0.19965
T by GaN mode, step 0.125 nm: [0.1475 0.0446 0.0076]
Uniform barrier, continuum T: 0.15242
Error at 0.25 nm, modes and total (%): [-1.398  0.973  8.459] -0.288
Error at 0.125 nm, modes and total (%): [-0.297  0.299  2.144] -0.020
Error at 0.0625 nm, modes and total (%): [-0.071  0.079  0.537] -0.002
Rms mode error ratio, last two steps: 3.99
Contact resistivity, 300 K: 1.918e-08 ohm cm2
Same, step 0.125 nm: 1.910e-08 ohm cm2
Perfect-transmission limit: 8.093e-10 ohm cm2
Uniform barrier: 2.529e-08 ohm cm2
Barrier low at edges: 3.002e-08 ohm cm2
Resistivity divided by the 300 K value above:
 image force, static permittivity: 0.64
 image force, optical permittivity 5.3: 0.46
 electron spill into the barrier: 1.71
 donor charge one deviation high: 0.54
 donor charge one deviation low: 3.60
 mass raised by 10 %: 1.18
 500 K: 0.93
Donors in depleted half-width cell: 4.1
WKB gain in T from nonparabolicity: 1.14
T ratio, free-mass metal / model metal: 0.989
Mean free path at 100 cm2/Vs: 9.5 nm
Bulk resistivity term of 10 nm GaN: 6.2e-10 ohm cm2
Peak mean field: 6.35 MV/cm
Mean band bending: 1.058 eV
GaN gap: 3.4 eV
```
